# Weingarten Averages and the Exact Conductance Variance and Shot Noise of a Cavity

A small metallic or semiconducting cavity is connected to two reservoirs by narrow leads. Electrons cross it phase-coherently, bouncing many times before they leave. A slight change of shape or magnetic field rearranges the interference and shifts the conductance. At fixed shape and field the current still fluctuates in time, because each electron is either transmitted or reflected. How large are these two effects when the leads carry only a few channels?

## The quantities to be averaged

Let the leads have $N_1$ and $N_2$ open channels, with $N=N_1+N_2$. The unitary $N\times N$ scattering matrix $S$ contains the $N_2\times N_1$ block $t$ of amplitudes from lead 1 to lead 2. Define

$$W=tt^\dagger,\qquad T=\mathrm{Tr}\,W,\qquad P=\mathrm{Tr}\,W(1-W).$$

At zero temperature and with spin degeneracy, scattering theory gives the conductance $G=(2e^2/h)T$. For the noise, let $T_i$ be the eigenvalues of $W$. At voltage $V$, electrons attempt to cross each eigenchannel at the rate $e|V|/h$ per spin. Each attempt succeeds with probability $T_i$, so its variance is $T_i(1-T_i)$. The variance of the transmitted charge per unit time is therefore $(2e^3|V|/h)P$. The one-sided zero-frequency noise power is twice this, $(4e^3|V|/h)P$. Here $S$ is taken as constant over the energy window $e|V|$. In a cavity with mean level spacing $\Delta$, $S$ changes on the scale $N\Delta/2\pi$ set by the escape rate, so $e|V|$ must lie well below this scale, and $k_BT$ well below $e|V|$ for the zero-temperature noise formula. For a GaAs dot of area 1 square micrometre, $\Delta=2\pi\hbar^2/(m^*\times\text{area})\approx7$ microelectronvolts, and with five channels the scale is about 6 microelectronvolts, or 66 mK. A wider bias window averages over different $S$: the means of $T$ and $P$ found below stay the same, but their cavity-to-cavity variances shrink.

The statistical model is that $S$ is Haar distributed on the unitary group: averages do not change under $S\to VS$, $S\to SV$ or $S\to S^\dagger$, for any fixed unitary $V$. This is a model of a chaotic cavity with ideal contacts, full phase coherence and broken time-reversal symmetry, in which electrons stay long enough to explore the whole cavity and for diffraction to spread their wave packets over it. It fails if time-reversal symmetry makes $S$ symmetric, if tunnel barriers or direct paths give $S$ a nonzero mean, if phase coherence is lost inside, or if many electrons leave before their wave packets have spread.

## One channel in each lead, by hand

For $N_1=N_2=1$, $S=U$ is a $2\times2$ matrix and $T=|U_{21}|^2$. Rows can be exchanged without changing the average, and each column has unit norm, so $\langle T\rangle=1/2$. The variance needs $\langle|U_{21}|^4\rangle$.

Consider the general second-order average
$$\langle U_{i_1j_1}U_{i_2j_2}U^*_{i'_1j'_1}U^*_{i'_2j'_2}\rangle .$$
It will be shown below that it is a sum over pairings. The row indices of the $U$'s are matched with those of the $U^*$'s by a permutation $\sigma$, and the column indices by a permutation $\tau$. Let the weight be $A$ if $\sigma=\tau$ and $B$ if $\sigma\ne\tau$. Counting the allowed pairings gives:

- $\langle|U_{11}|^2|U_{22}|^2\rangle=A$, since each index has one partner.
- $\langle|U_{11}|^2|U_{12}|^2\rangle=A+B$, since the equal row indices allow both $\sigma$. The same holds for $\langle|U_{12}|^2|U_{22}|^2\rangle$, with equal columns.
- $\langle|U_{11}|^4\rangle=2A+2B$, since all four pairs $(\sigma,\tau)$ are allowed.

Unitarity fixes the weights. Multiply $|U_{11}|^2+|U_{12}|^2=1$ by $|U_{11}|^2$ and average:
$$(2A+2B)+(A+B)=\tfrac12\quad\Rightarrow\quad A+B=\tfrac16 .$$
Multiply $|U_{12}|^2+|U_{22}|^2=1$ by $|U_{11}|^2$ and average:
$$(A+B)+A=\tfrac12\quad\Rightarrow\quad A=\tfrac13,\qquad B=-\tfrac16 .$$

All elements are equivalent, so $\langle T^2\rangle=2(A+B)=1/3$. Hence
$$\mathrm{var}\,T=\tfrac13-\tfrac14=\tfrac1{12},\qquad \langle P\rangle=\langle T-T^2\rangle=\tfrac12-\tfrac13=\tfrac16 .$$

The negative weight $B$ is a correlation between different elements: $\langle U_{11}U_{22}U_{12}^*U_{21}^*\rangle=B$. The rest of the method finds such weights for any order and any $N$.

## Why the average is a sum over permutations

Take $n$ factors $U$ and $n$ factors $U^*$. If the numbers differ, the average vanishes, because $U\to e^{i\phi}U$ multiplies it by a phase. Collect all averages of order $n$ in the matrix
$$\Pi=\langle U^{\otimes n}\otimes (U^*)^{\otimes n}\rangle,$$
with row index $(i,i')$ and column index $(j,j')$, each of $i,i',j,j'$ being a list of $n$ indices.

**$\Pi$ is a projector.** Haar invariance gives $(V^{\otimes n}\otimes V^{*\otimes n})\Pi=\Pi$ for each unitary $V$. Averaging over $V$ gives $\Pi^2=\Pi$. Invariance under $U\to U^\dagger$ gives $\Pi^\dagger=\Pi$. Every vector $\Pi\psi$ is invariant under all $V^{\otimes n}\otimes V^{*\otimes n}$, and every invariant vector satisfies $\Pi\psi=\psi$. So $\Pi$ projects orthogonally onto the invariant vectors.

**Permutations give invariant vectors.** For a permutation $\sigma$ define $\langle i,i'|\sigma\rangle=\prod_k\delta(i_k,i'_{\sigma(k)})$. Acting with $U^{\otimes n}\otimes U^{*\otimes n}$ gives
$$\prod_k\sum_j U_{i_kj}U^*_{i'_{\sigma(k)}j}=\prod_k\delta(i_k,i'_{\sigma(k)}),$$
by unitarity.

**There are no others.** Read an invariant vector as a matrix $A_{i,i'}$ on $\mathcal H=(\mathbb C^N)^{\otimes n}$. Invariance means $U^{\otimes n}A(U^{\otimes n})^\dagger=A$, so $A$ commutes with every $U^{\otimes n}$. Let $\mathcal B$ be the span of the operators that permute the tensor factors. We must show $A\in\mathcal B$.

First, every matrix $C$ that commutes with $\mathcal B$ is a combination of matrices $U^{\otimes n}$. Such a $C$ equals its own symmetrization, so it is a combination of symmetrized products, and
$$\sum_\pi X_{\pi(1)}\otimes\cdots\otimes X_{\pi(n)}=\sum_{K\subseteq\{1..n\}}(-1)^{n-|K|}\Big(\sum_{k\in K}X_k\Big)^{\otimes n},$$
because the alternating sum removes every product in which some $X_k$ is missing. It remains to reach $X^{\otimes n}$ for arbitrary $X$. Suppose a linear functional $\ell$ vanishes on all $U^{\otimes n}$, and put $f(X)=\ell(X^{\otimes n})$, a polynomial in the elements of $X$. Then $f(e^{iH})=0$ for all Hermitian $H$. This function is entire in the real parameters of $H$, so it also vanishes for complex parameters, where $iH$ becomes an arbitrary matrix. Every invertible matrix is an exponential and invertible matrices are dense, so $f=0$. No functional separates $X^{\otimes n}$ from the span of the $U^{\otimes n}$, so it lies in that span.

Thus $A$ commutes with everything that commutes with $\mathcal B$. Now take a basis $e_1,\dots,e_D$ of $\mathcal H$ and, in the direct sum of $D$ copies of $\mathcal H$, the subspace $M=\{(Be_1,\dots,Be_D):B\in\mathcal B\}$. Since $\mathcal B$ is closed under products and adjoints, $M$ and its orthogonal complement are both preserved when one $B$ acts on all copies. The projector $Q$ onto $M$ therefore commutes with this action, so each block $Q_{ab}$ commutes with $\mathcal B$, and hence with $A$. So $A$, acting on all copies, also preserves $M$. As $(e_1,\dots,e_D)\in M$, there is a $B\in\mathcal B$ with $Ae_a=Be_a$ for all $a$, which means $A=B$.

The trace of $\Pi$ is the number of independent invariant vectors, $\langle|\mathrm{Tr}\,U|^{2n}\rangle$. Integration over eigenphases was tested against the rank of the overlap matrix introduced next, for $N=2,3$ and $n\le4$.

## The Weingarten function

The permutation vectors are not orthogonal. In $\langle\sigma|\tau\rangle$ the first set of deltas fixes $i'_{\sigma(k)}=i_k$. The second then demands $i_k=i_{\sigma^{-1}\tau(k)}$, which leaves one free index per cycle:
$$G_{\sigma\tau}=\langle\sigma|\tau\rangle=N^{c(\sigma^{-1}\tau)},$$
where $c$ counts cycles, fixed points included. The projector is
$$\Pi=\sum_{\sigma,\tau}|\sigma\rangle(G^+)_{\sigma\tau}\langle\tau|,$$
with $G^+$ the pseudoinverse. To see this, let $R$ be the matrix with columns $|\sigma\rangle$, so that $G=R^\dagger R$. Then $RG^+R^\dagger R=RG^+G=R$, because $G$ and $R$ have the same null space. So $RG^+R^\dagger$ leaves each $|\sigma\rangle$ unchanged, and it annihilates vectors orthogonal to all of them.

If $n\le N$, the vectors are independent: with $i=(1,\dots,n)$, each $|\sigma\rangle$ is nonzero for a different arrangement $i'$ of these numbers. Then $G^+=G^{-1}$. The matrix $G$ is unchanged when $\sigma,\tau$ are both multiplied by the same permutation, from the left or from the right. Its inverse inherits this, so $(G^{-1})_{\sigma\tau}=\mathrm{Wg}(\sigma^{-1}\tau)$ depends only on the cycle lengths of $\sigma^{-1}\tau$. The matrix elements of $\Pi$ are
$$\Big\langle\prod_kU_{i_kj_k}U^*_{i'_kj'_k}\Big\rangle=\sum_{\sigma,\tau}\mathrm{Wg}(\sigma^{-1}\tau)\prod_k\delta(i_k,i'_{\sigma(k)})\,\delta(j_k,j'_{\tau(k)}).$$
The weights follow from
$$\sum_\tau\mathrm{Wg}(\tau)\,N^{c(\tau^{-1}\sigma)}=\delta_{\sigma,e},$$
with one unknown per cycle type and one equation for one representative $\sigma$ of each type.

For $n=1$, $\mathrm{Wg}=1/N$. For $n=2$, with $s$ the swap, the equations are $N^2\mathrm{Wg}(e)+N\,\mathrm{Wg}(s)=1$ and $N\,\mathrm{Wg}(e)+N^2\mathrm{Wg}(s)=0$. The second gives $\mathrm{Wg}(s)=-\mathrm{Wg}(e)/N$, and then the first gives
$$\mathrm{Wg}(e)=\frac1{N^2-1},\qquad \mathrm{Wg}(s)=-\frac1{N(N^2-1)}.$$
At $N=2$ these are $1/3$ and $-1/6$, the $A$ and $B$ found by hand.

For $n=3$, let $w_1,w_2,w_3$ belong to the identity, the three swaps and the two 3-cycles. Counting cycles of $\tau^{-1}\sigma$ gives
$$N^3w_1+3N^2w_2+2Nw_3=1,$$
$$N^2w_1+(N^3+2N)w_2+2N^2w_3=0,$$
$$Nw_1+3N^2w_2+(N^3+N)w_3=0 .$$
With $D=N(N^2-1)(N^2-4)$ the solution is $w_1=(N^2-2)/D$, $w_2=-N/D$, $w_3=2/D$, as substitution confirms. It has a pole at $N=2$, where $n>N$ and $G$ has rank 5 instead of 6. The average itself is finite there, and the pseudoinverse gives it. For $U(2)$, all element averages at $n=2$ and $n=3$ were tested against direct integration over the angles of the matrix.

## From elements to traces

Transport needs sums over channels, and these can be done once for all. Let $a_k$ run over lead 1 and $b_k$ over lead 2. For a permutation $\pi$,
$$\sum_{a,b}\prod_k t_{b_ka_k}t^*_{b_{\pi(k)}a_k}=\sum_b\prod_kW_{b_kb_{\pi(k)}}=\prod_{\text{cycles of }\pi}\mathrm{Tr}\,W^{\text{length}} .$$
For $n=2$, $\pi=e$ gives $T^2$ and $\pi=s$ gives $\mathrm{Tr}\,W^2$.

In the average, $i'_k=b_{\pi(k)}$, so the row deltas require $b_k=b_{\pi\sigma(k)}$. The column deltas require $a_k=a_{\tau(k)}$. Each cycle leaves one free channel index:
$$M_\pi=\sum_{\sigma,\tau}N_2^{\,c(\pi\sigma)}N_1^{\,c(\tau)}\,\mathrm{Wg}(\sigma^{-1}\tau).$$

The algorithm is then:

1. Write the observable as a combination of trace products, and choose a $\pi$ for each.
2. List the $n!$ permutations and their cycle types.
3. Solve the linear equations for $\mathrm{Wg}$ at $N=N_1+N_2$ in rational arithmetic. If $n>N$, use $(G^+)_{\sigma\tau}$ instead.
4. Add the $(n!)^2$ terms of $M_\pi$.

The number of terms grows fast with $n$ but does not depend on the number of channels.

## Conductance variance and mean shot noise

For $n=1$, $\langle T\rangle=N_1N_2/N$. For $n=2$ and $\pi=e$, the terms with $\sigma=\tau$ come first and those with $\sigma\neq\tau$ second:
$$\langle T^2\rangle=\frac{N_1^2N_2^2+N_1N_2}{N^2-1}-\frac{N_1N_2^2+N_1^2N_2}{N(N^2-1)} .$$
The second numerator is $N_1N_2N$, so its fraction cancels the term $N_1N_2$ of the first. This leaves $\langle T^2\rangle=N_1^2N_2^2/(N^2-1)$, and
$$\mathrm{var}\,T=N_1^2N_2^2\left(\frac1{N^2-1}-\frac1{N^2}\right)=\frac{N_1^2N_2^2}{N^2(N^2-1)} .$$

For $\pi=s$ the powers of $N_2$ are exchanged between $\sigma=e$ and $\sigma=s$:
$$\langle\mathrm{Tr}\,W^2\rangle=\frac{N_1^2N_2+N_1N_2^2}{N^2-1}-\frac{N_1N_2+N_1^2N_2^2}{N(N^2-1)} .$$
The first numerator is $N_1N_2N$. Together with the $N_1N_2$ of the second fraction it gives $N_1N_2(N^2-1)/[N(N^2-1)]=\langle T\rangle$. Therefore
$$\langle P\rangle=\langle T\rangle-\langle\mathrm{Tr}\,W^2\rangle=\frac{N_1^2N_2^2}{N(N^2-1)} .$$
The mean shot noise is minus the single term $\sigma=s,\tau=e$. Since $N\ge2$ for any two open leads, no pole is met.

**What unitarity contributes.** Replace the elements of $t$ by independent complex Gaussian numbers with random phases and variance $1/N$. Each factor must then be paired with its own conjugate, so only $\sigma=\tau$ remains, with weight $N^{-n}$. The mean $\langle T\rangle$ is unchanged, but now
$$\mathrm{var}\,T=\frac{N_1N_2}{N^2},\qquad \langle\mathrm{Tr}\,W^2\rangle=\frac{N_1N_2(N_1+N_2)}{N^2}=\langle T\rangle .$$
The variance is too large by the factor $(N^2-1)/(N_1N_2)$, and the mean of $P$ is zero. The small correlations between elements cannot be dropped even for many channels, because the channel sums multiply them by high powers of $N_1$ and $N_2$.

**Limits.** For $N_1=N_2=m$,
$$\mathrm{var}\,T=\frac{m^2}{4(4m^2-1)}\to\frac1{16},\qquad \frac{\langle P\rangle}{\langle T\rangle}=\frac{m^2}{4m^2-1}\to\frac14 .$$
The rms conductance fluctuation tends to a quarter of $2e^2/h$, however large the mean. The noise ratio falls from $1/3$ at $m=1$ to $0.2525$ at $m=5$. These are limits of the random-matrix model. In a real cavity with many channels, wave packets can be narrow enough to leave along nearly classical paths before diffraction spreads them. Such paths have transmission close to 0 or 1 and add little noise, so the ratio can fall below $1/4$.

For fixed $N_1$ and $N_2\to\infty$, $\langle T\rangle\to N_1$, while $\mathrm{var}\,T\approx N_1^2/N_2^2$ and $\langle P\rangle\approx N_1^2/N_2$ vanish. An electron entering from the narrow lead almost surely leaves through the wide one, so neither source of fluctuation survives.

## A cavity with two and three channels

Take $N_1=2$, $N_2=3$, $N=5$, so that $\mathrm{Wg}(e)=1/24$ and $\mathrm{Wg}(s)=-1/120$. In the order $(\sigma,\tau)=(e,e),(e,s),(s,e),(s,s)$,
$$\langle T^2\rangle=\tfrac{36}{24}-\tfrac{18}{120}-\tfrac{12}{120}+\tfrac{6}{24}=\tfrac32,$$
$$\langle\mathrm{Tr}\,W^2\rangle=\tfrac{12}{24}-\tfrac{6}{120}-\tfrac{36}{120}+\tfrac{18}{24}=\tfrac9{10}.$$
With $\langle T\rangle=6/5$,
$$\mathrm{var}\,T=\tfrac32-\tfrac{36}{25}=\tfrac3{50},\qquad\langle P\rangle=\tfrac65-\tfrac9{10}=\tfrac3{10}.$$

In Gaussian units $e^2/h$ is a velocity; in SI units $2e^2/h=77.48$ microsiemens. The mean conductance is $93.0$ microsiemens and its rms fluctuation $19.0$ microsiemens, about 20% of the mean. The ratio $\langle P\rangle/\langle T\rangle=N_1N_2/(N^2-1)=6/24$ is $1/4$. This equals the many-channel limit for equal leads because the two leads differ by one channel: since $4N_1N_2=N^2-(N_1-N_2)^2$, the ratio is exactly $1/4$ whenever $|N_1-N_2|=1$. For many channels in the fixed proportion 2:3 the ratio tends instead to $N_1N_2/N^2=6/25$. It is a ratio of means, not the mean of $P/T$ over cavities. Gaussian elements would give a variance of $0.24$ instead of $0.06$, and no mean noise.

The noise also varies from cavity to cavity. Its second moment is
$$\langle P^2\rangle=\langle T^2\rangle-2\langle T\,\mathrm{Tr}\,W^2\rangle+\langle(\mathrm{Tr}\,W^2)^2\rangle,$$
with terms of order $n=2,3,4$. The same permutation sum gives $\mathrm{var}\,P=1/140$, an rms spread of about $0.085$ around the mean $0.30$.

Two independent tests support these values. One integrates over the known joint density of transmission eigenvalues, proportional to $\prod_iT_i^{|N_1-N_2|}\prod_{i<j}(T_i-T_j)^2$, used here only as a check. The products run over the $\min(N_1,N_2)$ eigenvalues of $W$ that are not identically zero; here $t$ has two columns, so the $3\times3$ matrix $W$ has two such eigenvalues and one zero. It agrees for this cavity, $\mathrm{var}\,P$ included, and for the three main formulas at five other channel pairs. The other samples 60,000 Haar matrices and finds $\mathrm{var}\,T=0.0598\pm0.0003$ and $\langle P\rangle=0.3003\pm0.0003$, where the uncertainties are standard errors. The numerical output lists the remaining values.

## Numbers as computed

```
All quantities are dimensionless unless a unit is shown
Wg, n=2, cycle type (1, 1): 1/((N - 1)*(N + 1))
Wg, n=2, cycle type (2,): -1/(N*(N - 1)*(N + 1))
Wg, n=3, cycle type (1, 1, 1): (N**2 - 2)/(N*(N - 2)*(N - 1)*(N + 1)*(N + 2))
Wg, n=3, cycle type (2, 1): -1/((N - 2)*(N - 1)*(N + 1)*(N + 2))
Wg, n=3, cycle type (3,): 2/(N*(N - 2)*(N - 1)*(N + 1)*(N + 2))
U(2) element moments, largest error n=2: 2.4e-15
U(2) element moments, largest error n=3: 1.0e-15
Invariant dimensions, N=2, n=1..4: 1, 2, 5, 14
Invariant dimensions, N=3, n=1..4: 1, 2, 6, 23
Example channels: N1=2, N2=3, N=5
Wg(identity)=1/24, Wg(swap)=-1/120 at N=5
<T^2> term sigma=e, tau=e: 3/2
<T^2> term sigma=e, tau=swap: -3/20
<T^2> term sigma=swap, tau=e: -1/10
<T^2> term sigma=swap, tau=swap: 1/4
<Tr W^2> term sigma=e, tau=e: 1/2
<Tr W^2> term sigma=e, tau=swap: -1/20
<Tr W^2> term sigma=swap, tau=e: -3/10
<Tr W^2> term sigma=swap, tau=swap: 3/4
<T> = 6/5 = 1.200000
<T^2> = 3/2 = 1.500000
<Tr W^2> = 9/10 = 0.900000
var T = 3/50 = 0.060000
<P> = 3/10 = 0.300000
var P = 1/140 = 0.007143
<P>/<T> = 1/4 = 0.250000
Gaussian-element var T = 6/25 = 0.240000
Gaussian-element <P> = 0 = 0.000000
Number of sampled matrices: 60000
Sampled Haar <T>: 1.20087 +/- 0.00100
Sampled Haar var T: 0.05980 +/- 0.00034
Sampled Haar <P>: 0.30027 +/- 0.00034
Sampled Haar var P: 0.00709 +/- 0.00004
Sampled Haar <|S11|^2 |S22|^2>: 0.04183 +/- 0.00024
Sampled Haar Re<S11 S22 S12* S21*>: -0.00831 +/- 0.00009
Sampled Gaussian var T: 0.23895 +/- 0.00166
Sampled Gaussian <P>: -0.00010 +/- 0.00247
2e^2/h = 77.4809 microsiemens
Mean conductance = 92.977 microsiemens
Rms conductance fluctuation = 18.979 microsiemens
N1=N2=1: var T=0.083333, <P>=0.166667, <P>/<T>=0.333333
N1=N2=2: var T=0.066667, <P>=0.266667, <P>/<T>=0.266667
N1=N2=5: var T=0.063131, <P>=0.631313, <P>/<T>=0.252525
N1=N2=50: var T=0.062506, <P>=6.250625, <P>/<T>=0.250025
Limit N1=N2 to infinity: var T=1/16, <P>/<T>=1/4
```
